**Smoothed mode count of a hard-wall wire from a cut-link grid Laplacian**

The program tests \(\langle N\rangle=A(k^2+w^2)/4\pi-Pk/4\pi+C\), where \(N\) is the number of open modes per spin, \(A\) the area, \(P\) the perimeter, \(k\) the Fermi wavenumber and \(w\) the Gaussian averaging width. The constant \(C\) is 1/6 for a smooth boundary without holes and 1/4 for a rectangle. It asserts the wall and curvature integrals on a half-line, and the smoothed law on exact disc and rectangle spectra. On the disc it also asserts second-order grid convergence, the predicted grid excess and the first-order error of a wall moved to the next node. For the example cross-section it asserts that column-by-column elimination and sparse diagonalization give the same count, and that the smoothed count follows the formula. The output shows 58.032 modes from the grid against 58.028 from the formula, while the area and perimeter terms alone give 57.701. Further asserts cover the phase of a finite well and the electrons missing near a hard wall; the other device corrections are printed as rough estimates.

## Program and output

```python
# RESULT UNDER TEST: the number of open modes (per spin) of a hard-wall wire,
# averaged over the Fermi wavenumber k with a Gaussian of standard deviation w, is
#   <N> = A (k^2 + w^2)/(4 pi) - P k/(4 pi) + C,
# A = area, P = perimeter of the cross-section, C = 1/6 (smooth boundary, no
# holes) or 1/4 (rectangle). Modes are eigenvalues k_n^2 < k^2 of the transverse
# Dirichlet Laplacian, found on a square grid of spacing h whose links are cut
# at the true wall. Solver lengths are in units of the mean radius R.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import eigsh
from scipy.special import expit, jn_zeros, ndtr

pi = np.pi


def disc(phi):
    return np.ones_like(phi)


def bumpy(phi):
    return 1 + 0.08 * np.cos(3 * phi) + 0.06 * np.sin(2 * phi)


def grid_laplacian(radius, h, cut_links=True):
    """Return minus the Dirichlet Laplacian and the node number per column."""
    half = int(1.3 / h) + 3
    idx = np.arange(-half, half + 1)
    X, Y = np.meshgrid((idx + 0.37) * h, (idx + 0.21) * h, indexing="ij")

    def inside(x, y):
        return np.hypot(x, y) < radius(np.arctan2(y, x))

    mask = inside(X, Y)
    n = int(mask.sum())
    number = -np.ones(mask.shape, dtype=int)
    number[mask] = np.arange(n)
    x, y = X[mask], Y[mask]
    diagonal = np.zeros(n)
    rows, cols = [], []
    for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
        neighbour = np.roll(number, (-dx, -dy), axis=(0, 1))[mask]
        linked = neighbour >= 0
        rows.append(np.flatnonzero(linked))
        cols.append(neighbour[linked])
        diagonal[linked] += 1
        wall = ~linked
        theta = np.ones(int(wall.sum()))
        if cut_links:  # bisection for the wall position on the link
            low, high = np.zeros_like(theta), np.ones_like(theta)
            for _ in range(45):
                mid = (low + high) / 2
                still_in = inside(x[wall] + mid * dx * h, y[wall] + mid * dy * h)
                low = np.where(still_in, mid, low)
                high = np.where(still_in, high, mid)
            theta = np.maximum(high, 1e-8)
        diagonal[wall] += 1 / theta
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    links = coo_matrix((-np.ones(len(rows)), (rows, cols)), shape=(n, n))
    sizes = mask.sum(axis=1)
    return ((links + diags(diagonal)) / h**2).tocsc(), sizes[sizes > 0]


def lowest_levels(matrix, number=115):
    start = np.random.default_rng(1).standard_normal(matrix.shape[0])
    return np.sort(eigsh(matrix, k=number, sigma=0, which="LM", v0=start,
                         tol=1e-9, return_eigenvectors=False))


def elimination_count(matrix, sizes, k):
    """Eigenvalues below k^2, from signs met in column-by-column elimination."""
    rows = matrix.tocsr()
    edges = np.concatenate(([0], np.cumsum(sizes)))
    count, inverse, previous = 0, None, None
    for a, b in zip(edges[:-1], edges[1:]):
        S = rows[a:b, a:b].toarray() - k**2 * np.eye(b - a)
        if inverse is not None:
            B = rows[previous[0]:previous[1], a:b].toarray()
            S -= B.T @ inverse @ B
        values, vectors = np.linalg.eigh((S + S.T) / 2)
        count += int((values < 0).sum())
        inverse = (vectors / values) @ vectors.T
        previous = (a, b)
    return count


def smoothed(k_levels, k, w):
    return float(ndtr((k - k_levels) / w).sum())


def weyl(A, P, C, k, w):
    return A * (k**2 + w**2) / (4 * pi) - P * k / (4 * pi) + C


# ---- example inputs (rough round values) ----
R = 100.0            # nm
mass = 0.05 * sc.m_e
E_F = 0.020          # eV
T = 4.0              # K
hb2m = sc.hbar**2 / (2 * mass) / sc.e * 1e18   # eV nm^2
kF = np.sqrt(E_F / hb2m)                       # 1/nm
k0, w = kF * R, 0.8                            # in units of 1/R
h_fine, h_coarse = 0.02, 0.04

# ---- half-line: wall term and curvature term of the heat trace at t = 1 ----
hx = 0.02
xs = hx * np.arange(1, 600)


def heat_density(slope):
    e, v = eigh_tridiagonal(2 / hx**2 + slope * xs,
                            -np.ones(len(xs) - 1) / hx**2)
    return (v**2 @ np.exp(-e)) / hx


near = xs <= 6.0
bulk = 1 / np.sqrt(4 * pi)
wall_term = hx * np.sum(heat_density(0.0)[near] - bulk) - hx * bulk / 2
response = -(heat_density(1e-3) - heat_density(-1e-3)) / 2e-3
curv_term = hx * np.sum((response - bulk * xs)[near])
assert abs(wall_term + 0.25) < 1e-3
assert abs(curv_term + bulk / 3) < 1e-3

# ---- exact disc spectrum from Bessel zeros ----
exact = []
for m in range(61):
    zeros = jn_zeros(m, 20)
    exact.extend(np.repeat(zeros[zeros < 60], 1 if m == 0 else 2))
exact = np.sort(np.array(exact))
t = 0.01
disc_const = (np.exp(-t * exact**2).sum() - 1 / (4 * t)
              + 2 * pi / (8 * np.sqrt(pi * t)))
assert abs(disc_const - 1 / 6) < 0.006   # next term is of order sqrt(t)
k_scan = np.linspace(12, 36, 49)
disc_dev = max(abs(smoothed(exact, k, w) - weyl(pi, 2 * pi, 1 / 6, k, w))
               for k in k_scan)
assert disc_dev < 0.03

# ---- exact rectangle spectrum, sides 3.0 and 2.2 ----
nx, ny = np.meshgrid(np.arange(1, 60), np.arange(1, 60))
rect = np.hypot(nx * pi / 3.0, ny * pi / 2.2).ravel()
rect_dev = max(abs(smoothed(rect, k, w) - weyl(6.6, 10.4, 0.25, k, w))
               for k in k_scan)
assert rect_dev < 0.03

# ---- grid method on the disc ----
disc_f = lowest_levels(grid_laplacian(disc, h_fine)[0])
disc_c = lowest_levels(grid_laplacian(disc, h_coarse)[0])
err_f = np.mean(np.abs(disc_f[:30] / exact[:30]**2 - 1))
err_c = np.mean(np.abs(disc_c[:30] / exact[:30]**2 - 1))
order_ratio = err_c / err_f
assert 3 < order_ratio < 5               # second order in h
disc_x = np.sqrt((4 * disc_f - disc_c) / 3)
level_err = np.max(np.abs(disc_x[:55]**2 / exact[:55]**2 - 1))
assert level_err < 0.006
N_exact = smoothed(exact, k0, w)
excess = smoothed(np.sqrt(disc_f), k0, w) - N_exact
excess_formula = pi * k0**4 * h_fine**2 / (64 * pi)
# wall errors of the same order in h are absent from the bulk formula
assert abs(excess / excess_formula - 1) < 0.3
assert abs(smoothed(disc_x, k0, w) - N_exact) < 0.08

# ---- wall moved to the next grid node: first-order error ----
stair_f = lowest_levels(grid_laplacian(disc, h_fine, False)[0])
stair_c = lowest_levels(grid_laplacian(disc, h_coarse, False)[0])
shift_f = smoothed(np.sqrt(stair_f), k0, w) - smoothed(np.sqrt(disc_f), k0, w)
shift_c = smoothed(np.sqrt(stair_c), k0, w) - smoothed(np.sqrt(disc_c), k0, w)
assert shift_f > 0.5 and 1.5 < shift_c / shift_f < 2.7

# ---- the example cross-section ----
phi = np.arange(4000) * 2 * pi / 4000
r = bumpy(phi)
dr = -0.24 * np.sin(3 * phi) + 0.12 * np.cos(2 * phi)
A = pi * np.mean(r**2)
P = 2 * pi * np.mean(np.hypot(r, dr))
matrix, sizes = grid_laplacian(bumpy, h_fine)
lam_f = lowest_levels(matrix)
lam_c = lowest_levels(grid_laplacian(bumpy, h_coarse)[0])
k_top = k0 + 5 * w
for lam in (disc_f, disc_c, stair_f, stair_c, lam_f, lam_c):
    assert np.sqrt(lam[-1]) > k_top      # the window sees every level it needs
N_elim = elimination_count(matrix, sizes, k0)
assert N_elim == int((lam_f < k0**2).sum())
assert elimination_count(matrix, sizes, k_top) == int((lam_f < k_top**2).sum())
levels = np.sqrt((4 * lam_f - lam_c) / 3)
levels.sort()
N_raw = int((levels < k0).sum())
N_smooth = smoothed(levels, k0, w)
N_weyl = weyl(A, P, 1 / 6, k0, w)
assert abs(N_smooth - N_weyl) < 0.1
area_term, perim_term = A * k0**2 / (4 * pi), P * k0 / (4 * pi)
E_n = hb2m * (levels / R)**2             # eV
G0 = 2 * sc.e**2 / sc.h * 1e6            # microsiemens

# ---- sizes of neglected effects, in modes unless stated ----
kT = sc.k * T / sc.e
N_thermal = expit((E_F - E_n) / kT).sum()
alpha = 1.0                              # 1/eV, rough
d_nonpar = weyl(A, P, 1 / 6, k0 * np.sqrt(1 + alpha * E_F), w) - N_weyl

# finite well: q L + 2 arcsin(q/v) = n pi, checked by diagonalization
xw = -5 + 0.01 * (np.arange(2000) + 0.5)
well = np.where((xw > 0) & (xw < 10), 0.0, 9.0)
q = np.sqrt(eigh_tridiagonal(2e4 + well, -1e4 * np.ones(1999),
                             eigvals_only=True, select="v",
                             select_range=(0, 8)))
phase = (10 * q + 2 * np.arcsin(q / 3)) / pi
assert np.max(np.abs(phase - np.arange(1, len(q) + 1))) < 0.02
V_wall = 0.5                             # eV, rough, same mass in the wall
v = np.sqrt(V_wall / hb2m)
d_soft = P * R * quad(lambda a: np.arcsin(kF * np.cos(a) / v) * kF * np.cos(a),
                      -pi / 2, pi / 2)[0] / (2 * pi**2)

# electrons missing per wall area, k^2/(8 pi), checked on a slab with k = 1
width = 300.3
qn = np.arange(1, int(width / pi) + 1) * pi / width
missing = width / (3 * pi**2) - np.sum(1 - qn**2) / (2 * pi)
assert abs(missing / (2 / (8 * pi)) - 1) < 0.02
eps_r = 12.0                             # rough
sheet = kF**2 / (8 * pi)                 # 1/nm^2
V_el = sc.e / sc.epsilon_0 * 1e9 * sheet / kF / eps_r   # eV
d_el = kF**2 / (4 * pi) * (V_el / E_F) * P * R / kF

L_ch = 50.0                              # nm
closed = levels[levels > k0]
tunnel = np.exp(-2 * np.sqrt(closed**2 - k0**2) * L_ch / R).sum()
mobility = 1.0                           # m^2/Vs = 1e4 cm^2/Vs, rough
mfp = sc.hbar * kF * 1e9 * mobility / sc.e * 1e9        # nm
transmission = 1 / (1 + 3 * L_ch / (4 * mfp))
density = kF**3 / (3 * pi**2) * 1e21     # 1/cm^3

print(f"half-line wall term (expected -1/4): {wall_term:.4f}")
print(f"half-line curvature integral, t=1: {curv_term:.4f}")
print(f"same from -(1/3)/sqrt(4 pi): {-bulk / 3:.4f}")
print(f"disc constant from heat trace at t=0.01 R^2: {disc_const:.4f}")
print(f"disc, largest |smoothed - formula|, kR 12-36: {disc_dev:.4f} modes")
print(f"rectangle, largest |smoothed - formula|: {rect_dev:.4f} modes")
print(f"grid spacings h/R: {h_fine:.2f} and {h_coarse:.2f}")
print(f"disc level error ratio, coarse/fine grid: {order_ratio:.2f}")
print(f"disc, largest relative error of k_n^2, two grids: {level_err:.5f}")
print(f"disc smoothed count, Bessel zeros: {N_exact:.3f} modes")
print(f"disc smoothed count, two grids: {smoothed(disc_x, k0, w):.3f} modes")
print(f"disc fine-grid excess, measured: {excess:.3f} modes")
print(f"disc fine-grid excess, bulk formula: {excess_formula:.3f} modes")
print(f"shifted-wall error, fine grid: {shift_f:.2f} modes")
print(f"shifted-wall error, coarse grid: {shift_c:.2f} modes")
print(f"EXAMPLE mean radius: {R:.0f} nm")
print(f"effective mass: {mass / sc.m_e:.2f} m_e")
print(f"Fermi energy: {E_F * 1e3:.1f} meV")
print(f"Fermi wavenumber kF: {kF:.4f} 1/nm")
print(f"kF R: {k0:.3f}")
print(f"bulk electron density: {density:.2e} 1/cm^3")
print(f"area A: {A * R**2:.0f} nm^2")
print(f"perimeter P: {P * R:.1f} nm")
print(f"smoothing width w: {w / R:.4f} 1/nm")
print(f"grid nodes, fine grid: {matrix.shape[0]}")
print(f"raw count by elimination, fine grid: {N_elim} modes")
print(f"raw count, two-grid levels: {N_raw} modes")
print(f"last open threshold: {E_n[N_raw - 1] * 1e3:.3f} meV")
print(f"first closed threshold: {E_n[N_raw] * 1e3:.3f} meV")
print(f"area term: {area_term:.3f} modes")
print(f"perimeter term: {-perim_term:.3f} modes")
print(f"two-term count: {area_term - perim_term:.3f} modes")
print(f"window term A w^2/(4 pi): {A * w**2 / (4 * pi):.3f} modes")
print(f"constant C: {1 / 6:.3f} modes")
print(f"full formula: {N_weyl:.3f} modes")
print(f"smoothed count from grid: {N_smooth:.3f} modes")
print(f"conductance quantum 2e^2/h: {G0:.3f} uS")
print(f"conductance from raw count: {G0 * N_raw / 1e3:.3f} mS")
print(f"NEGLECTED: thermal count at {T:.0f} K: {N_thermal:.3f} modes")
print(f"nonparabolicity {alpha:.1f} 1/eV, change: {d_nonpar:+.2f} modes")
print(f"wall height {V_wall:.1f} eV, change: {d_soft:+.2f} modes")
print(f"relative permittivity: {eps_r:.0f}")
print(f"wall-layer potential, order of size: {V_el * 1e3:.1f} meV")
print(f"wall-layer potential, change: {d_el:+.1f} modes")
print(f"channel length: {L_ch:.0f} nm")
print(f"tunnelling through closed modes, rough: {tunnel:+.2f} modes")
print(f"mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"mean free path: {mfp:.0f} nm")
print(f"conductance factor from scattering, rough: {transmission:.2f}")
print("PASS")
```

Running it gives:

```
half-line wall term (expected -1/4): -0.2500
half-line curvature integral, t=1: -0.0939
same from -(1/3)/sqrt(4 pi): -0.0940
disc constant from heat trace at t=0.01 R^2: 0.1681
disc, largest |smoothed - formula|, kR 12-36: 0.0075 modes
rectangle, largest |smoothed - formula|: 0.0020 modes
grid spacings h/R: 0.02 and 0.04
disc level error ratio, coarse/fine grid: 3.98
disc, largest relative error of k_n^2, two grids: 0.00018
disc smoothed count, Bessel zeros: 57.842 modes
disc smoothed count, two grids: 57.847 modes
disc fine-grid excess, measured: 0.413 modes
disc fine-grid excess, bulk formula: 0.431 modes
shifted-wall error, fine grid: 0.93 modes
shifted-wall error, coarse grid: 1.90 modes
EXAMPLE mean radius: 100 nm
effective mass: 0.05 m_e
Fermi energy: 20.0 meV
Fermi wavenumber kF: 0.1620 1/nm
kF R: 16.201
bulk electron density: 1.44e+17 1/cm^3
area A: 31573 nm^2
perimeter P: 639.5 nm
smoothing width w: 0.0080 1/nm
grid nodes, fine grid: 7899
raw count by elimination, fine grid: 58 modes
raw count, two-grid levels: 58 modes
last open threshold: 19.810 meV
first closed threshold: 20.251 meV
area term: 65.945 modes
perimeter term: -8.244 modes
two-term count: 57.701 modes
window term A w^2/(4 pi): 0.161 modes
constant C: 0.167 modes
full formula: 58.028 modes
smoothed count from grid: 58.032 modes
conductance quantum 2e^2/h: 77.481 uS
conductance from raw count: 4.494 mS
NEGLECTED: thermal count at 4 K: 57.806 modes
nonparabolicity 1.0 1/eV, change: +1.24 modes
wall height 0.5 eV, change: +1.66 modes
relative permittivity: 12
wall-layer potential, order of size: 9.7 meV
wall-layer potential, change: +4.0 modes
channel length: 50 nm
tunnelling through closed modes, rough: +0.29 modes
mobility: 10000 cm2/Vs
mean free path: 107 nm
conductance factor from scattering, rough: 0.74
PASS
```
